**Plain and rescaled self-consistency in an open junction**

The program compares the loop \(V=V_g+C(n[V]-n^0)\) with one in which the populations \(n\) are multiplied by \(\lambda=N_0/N\) in every iteration. \(V\) is the electron potential energy, \(C\) the Poisson kernel, \(n^0\) the neutral populations with sum \(N_0\), and \(\mu\) the electrode Fermi level. It asserts that the rescaled solution violates the true equation by \((Q_h/N)Cn\), where \(Q_h\) is its raw excess charge, and that the first-order magnification of charge agrees within 2% with separately converged nonlinear solutions. Populations are checked against diagonalisation of a long closed chain, and one transmission against wave matching. At a gate voltage of +1 V the plain loop holds 0.17 excess electron, while the rescaled loop hides 1.70 and lowers the molecular potential from −0.29 to −1.09 eV. With a Fermi level supplied 0.3 eV too high, the transmission error relative to the correct plain run is −5% for the plain loop and −28% for the rescaled one. Further assertions cover the buffer length at +1 V, the occupation above one per spin at −1 V, and the order of the two transmissions when on-atom repulsion, temperature or direct hopping is changed.

## Verification by program

```python
"""Rescaling the NEGF density matrix to force neutrality: what does it converge to?

Result under test: the loop V = Vgate + C(lam*n[V] - n0), lam = N0/N[V], solves the
true equation V = Vgate + C(n[V] - n0) only if its raw charge Qh = N[V] - N0 is zero.
To first order Qh = Q* N / sum((1 + K C)^-1 n), with Q* the charge of the true solution.
Symbols: V electron potential energy (eV) on device atoms, n populations (both spins),
n0 neutral populations, C Poisson kernel (eV), K = -dn/dV (1/eV), mu Fermi level (eV).
Model: half-filled metal chain / molecule with one filled level / half-filled chain.
"""
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

HOP, HOP_MOL, LEVEL = 1.0, 0.35, -1.2          # eV
SPACING, AREA, GATE_LENGTH = 0.28, 1.0, 1.0    # nm, nm^2, nm
TEMPERATURE, MU_FAULT = 300.0, 0.3             # K, eV
KAPPA = sc.e * SPACING * 1e-9 / (sc.epsilon_0 * AREA * 1e-18)   # eV per electron
GATE_COUPLING = (SPACING / GATE_LENGTH) ** 2


@lru_cache(maxsize=None)
def fermi_poles(kT):
    """Poles and residues of the continued-fraction form of the Fermi function."""
    size = 2 * int(3.0 / kT)
    k = np.arange(1, size)
    off = 0.5 / np.sqrt((2 * k - 1.0) * (2 * k + 1.0))
    b, vec = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
    keep = b > 0
    return 1 / b[keep], vec[0, keep] ** 2 / (4 * b[keep] ** 2)


def make_device(buffers=6, gate_volt=0.0, mu=0.0, temp=TEMPERATURE,
                atom_repulsion=0.0, direct_hop=0.0):
    size, mol = 2 * buffers + 1, buffers
    hops = np.full(size + 1, HOP)
    hops[mol] = hops[mol + 1] = HOP_MOL
    H0 = -np.diag(hops[1:-1], 1) - np.diag(hops[1:-1], -1)
    H0[mol, mol] = LEVEL
    H0[mol - 1, mol + 1] = H0[mol + 1, mol - 1] = -direct_hop
    n0 = np.ones(size)
    n0[mol] = 2.0
    laplace = (2 + GATE_COUPLING) * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    inverse = np.linalg.inv(laplace)
    C = KAPPA * inverse + atom_repulsion * np.eye(size)
    # a positive gate voltage lowers the electron energy
    v_gate = inverse @ np.full(size, -GATE_COUPLING * gate_volt)
    return SimpleNamespace(size=size, mol=mol, hops=hops, H0=H0, n0=n0, C=C,
                           v_gate=v_gate, mu=mu, kT=sc.k * temp / sc.e)


def lead_self_energy(z):
    root = np.sqrt(z * z - 4 * HOP ** 2 + 0j)
    root = np.where(root.imag < 0, -root, root)
    return 2 * HOP ** 2 / (z + root)


def green(dev, V, z):
    z = np.atleast_1d(z)
    A = z[:, None, None] * np.eye(dev.size) - (dev.H0 + np.diag(V))
    sigma = lead_self_energy(z)
    A[:, 0, 0] -= sigma
    A[:, -1, -1] -= sigma
    return np.linalg.inv(A)


def density_matrix(dev, V, mu=None):
    """Density matrix per spin of the open device."""
    mu = dev.mu if mu is None else mu
    poles, res = fermi_poles(dev.kT)
    G = green(dev, V, mu + 1j * dev.kT * poles)
    return 0.5 * np.eye(dev.size) + 2 * dev.kT * np.tensordot(res, G.real, axes=1)


def populations(dev, V, mu=None):
    return 2 * np.diag(density_matrix(dev, V, mu))


def response(dev, V):
    poles, res = fermi_poles(dev.kT)
    G = green(dev, V, dev.mu + 1j * dev.kT * poles)
    return -4 * dev.kT * np.tensordot(res, (G * G).real, axes=1)


def transmission(dev, V, energy=None):
    energy = dev.mu if energy is None else energy
    z = np.atleast_1d(energy) + 1e-11j
    gamma = -2 * lead_self_energy(z).imag
    return gamma ** 2 * np.abs(green(dev, V, z)[:, 0, -1]) ** 2


def solve(dev, rescale, target=None):
    """Self-consistency with preconditioned Anderson mixing."""
    target = dev.n0.sum() if target is None else target
    precond = np.linalg.inv(np.eye(dev.size) + dev.C / (np.pi * HOP))
    V, past_v, past_f = np.zeros(dev.size), [], []
    for iteration in range(1, 301):
        n = populations(dev, V)
        fed = n * target / n.sum() if rescale else n
        residual = dev.v_gate + dev.C @ (fed - dev.n0) - V
        if np.max(np.abs(residual)) < 1e-9:
            break
        f = precond @ residual
        past_v, past_f = (past_v + [V])[-9:], (past_f + [f])[-9:]
        new = V + f
        if len(past_v) > 1:
            dv, df = np.diff(past_v, axis=0).T, np.diff(past_f, axis=0).T
            new = new - (dv + df) @ np.linalg.lstsq(df, f, rcond=None)[0]
        V = new
    else:
        raise AssertionError("self-consistency not reached")
    return SimpleNamespace(V=V, n=n, N=n.sum(), Q=n.sum() - target, lam=target / n.sum(),
                           its=iteration, vm=V[dev.mol], T=transmission(dev, V)[0])


def magnification(dev, sol):
    screened = np.linalg.solve(np.eye(dev.size) + response(dev, sol.V) @ dev.C, sol.n)
    return sol.N / screened.sum()


def wave_matching(dev, V, energy):
    """Transmission from the Schroedinger recursion, without Green functions."""
    k = np.arccos(-energy / (2 * HOP))
    right, here = np.exp(1j * k), 1.0 + 0j
    onsite = np.diag(dev.H0) + V
    for i in range(dev.size - 1, -1, -1):
        left = ((onsite[i] - energy) * here - dev.hops[i + 1] * right) / dev.hops[i]
        right, here = here, left
    left = (-energy * here - HOP * right) / HOP
    incident = (left - here * np.exp(1j * k)) / (np.exp(-1j * k) - np.exp(1j * k))
    return 1 / abs(incident) ** 2


print(f"spacing {SPACING} nm, cross-section {AREA} nm^2, gate length scale {GATE_LENGTH} nm")
print(f"hopping {HOP} eV, molecule hopping {HOP_MOL} eV, level {LEVEL} eV, T {TEMPERATURE} K")
print(f"Poisson stiffness {KAPPA:.3f} eV per electron; gate coupling {GATE_COUPLING:.4f}")
cases = {"no gate voltage": make_device(), "gate +1 V": make_device(gate_volt=1.0),
         "gate -1 V": make_device(gate_volt=-1.0), "mu 0.3 eV too high": make_device(mu=MU_FAULT)}
print(f"device: {cases['gate +1 V'].size} sites, N0 = {cases['gate +1 V'].n0.sum():.0f} electrons")
print("Q = raw excess electrons, Vm = potential on molecule, T = transmission at mu")
plain, scaled, mu_s = {}, {}, {}
for name, dev in cases.items():
    p, s = solve(dev, False), solve(dev, True)
    plain[name], scaled[name] = p, s
    mu_s[name] = brentq(lambda m: populations(dev, s.V, m).sum() - dev.n0.sum(), -1.2, 1.2)
    print(f"{name}: plain    Q {p.Q:+.4f}, Vm {p.vm:+.4f} eV, T {p.T:.5f}, {p.its} iterations")
    print(f"{name}: rescaled Q {s.Q:+.4f}, Vm {s.vm:+.4f} eV, T {s.T:.5f}, {s.its} iterations")
    print(f"   lambda {s.lam:.5f}, mu_s {mu_s[name]:+.4f} eV, mu - mu_s {dev.mu - mu_s[name]:+.4f} eV,"
          f" first-order hidden Q {magnification(dev, p) * p.Q:+.4f}")
    # the raw density of the rescaled solution violates the true equation as derived
    raw_error = dev.v_gate + dev.C @ (populations(dev, s.V) - dev.n0) - s.V
    assert np.allclose(raw_error, s.Q / s.N * dev.C @ s.n, atol=1e-7)
    print(f"   largest violation of the true equation {np.max(np.abs(raw_error)):.4f} eV")

base, gated, fault = "no gate voltage", "gate +1 V", "mu 0.3 eV too high"
shift_plain = plain[gated].vm - plain[base].vm
shift_scaled = scaled[gated].vm - scaled[base].vm
print(f"gate +1 V shifts molecule: plain {shift_plain:+.4f} eV, rescaled {shift_scaled:+.4f} eV")
assert abs(shift_scaled) > 2 * abs(shift_plain)
assert scaled[gated].Q > plain[gated].Q > 0

# wrong Fermi level: the plain loop realigns the device, the rescaled loop does not
follow_plain = plain[fault].vm - plain[base].vm
follow_scaled = scaled[fault].vm - scaled[base].vm
print(f"mu fault {MU_FAULT} eV moves molecule: plain {follow_plain:+.4f} eV,"
      f" rescaled {follow_scaled:+.4f} eV")
error_plain = plain[fault].T / plain[base].T - 1
error_scaled = scaled[fault].T / plain[base].T - 1
print(f"error of T from mu fault: plain {100*error_plain:+.1f} %, rescaled {100*error_scaled:+.1f} %")
assert follow_plain > 0.5 * MU_FAULT > follow_scaled
assert abs(error_scaled) > abs(error_plain)
assert abs(mu_s[fault]) < 0.5 * MU_FAULT

# first-order magnification law against two converged nonlinear solutions
dev = cases[base]
small = 1e-3
probe = solve(dev, True, target=plain[base].N - small)
law = magnification(dev, plain[base])
print(f"charge magnification: formula {law:.4f}, nonlinear runs {probe.Q / small:.4f}")
assert abs(probe.Q / small / law - 1) < 0.02

# raw charge of the rescaled Hamiltonian from diagonalization of a long closed chain
dev, sol, lead = cases[gated], scaled[gated], 600
total = 2 * lead + dev.size
H = -HOP * (np.eye(total, k=1) + np.eye(total, k=-1))
H[lead:lead + dev.size, lead:lead + dev.size] = dev.H0 + np.diag(sol.V)
energy, states = np.linalg.eigh(H)
occupied = 2 * (states[lead:lead + dev.size] ** 2) @ expit(-(energy - dev.mu) / dev.kT)
print(f"hidden charge, gate +1 V: NEGF {sol.Q:.6f}, closed chain {occupied.sum()-dev.n0.sum():.6f}")
assert np.max(np.abs(occupied - sol.n)) < 1e-6

matched = wave_matching(dev, sol.V, dev.mu)
print(f"transmission, rescaled gate +1 V: Green function {sol.T:.6f}, wave matching {matched:.6f}")
assert abs(matched / sol.T - 1) < 1e-6

# rescaling upward breaks the Pauli limit of one electron per spin state
dev, sol = cases["gate -1 V"], scaled["gate -1 V"]
top = np.linalg.eigvalsh(density_matrix(dev, sol.V))[-1]
print(f"largest occupation per spin, gate -1 V: raw {top:.5f}, rescaled {sol.lam * top:.5f}")
assert top < 1 + 1e-8 and sol.lam * top > 1

print("buffer test at gate +1 V (atoms per side; Vm in eV; Q in electrons)")
vm_plain, vm_scaled = [], []
for buffers in (4, 6, 10, 14):
    dev = make_device(buffers=buffers, gate_volt=1.0)
    p, s = solve(dev, False), solve(dev, True)
    vm_plain.append(p.vm)
    vm_scaled.append(s.vm)
    print(f"  {buffers:2d}: plain Vm {p.vm:+.4f}, Q {p.Q:+.4f}, T {p.T:.5f};"
          f" rescaled Vm {s.vm:+.4f}, Q {s.Q:+.4f}, T {s.T:.5f}")
assert np.ptp(vm_plain) < 0.05
assert vm_scaled[-1] < vm_scaled[0] - 0.05

print("neglected effects at gate +1 V (T plain, T rescaled)")
for label, change in {"on-atom repulsion 3 eV": dict(atom_repulsion=3.0),
                      "temperature 77 K": dict(temp=77.0),
                      "direct hopping 0.02 eV": dict(direct_hop=0.02)}.items():
    dev = make_device(gate_volt=1.0, **change)
    p, s = solve(dev, False), solve(dev, True)
    print(f"  {label}: {p.T:.5f}, {s.T:.5f}")
    assert s.T < p.T
dev = cases[gated]
x = np.linspace(-14, 14, 561)
weight = expit(x) * expit(-x)
average = [np.sum(weight * transmission(dev, sol.V, dev.mu + dev.kT * x)) / weight.sum()
           for sol in (plain[gated], scaled[gated])]
print(f"  thermal average at 300 K: {average[0]:.5f}, {average[1]:.5f}")
print("success")
```

Printed output:

```
spacing 0.28 nm, cross-section 1.0 nm^2, gate length scale 1.0 nm
hopping 1.0 eV, molecule hopping 0.35 eV, level -1.2 eV, T 300.0 K
Poisson stiffness 5.067 eV per electron; gate coupling 0.0784
device: 13 sites, N0 = 14 electrons
Q = raw excess electrons, Vm = potential on molecule, T = transmission at mu
no gate voltage: plain    Q -0.0065, Vm -0.2124 eV, T 0.02961, 11 iterations
no gate voltage: rescaled Q -0.0475, Vm -0.1872 eV, T 0.03069, 12 iterations
   lambda 1.00340, mu_s +0.0121 eV, mu - mu_s -0.0121 eV, first-order hidden Q -0.0475
   largest violation of the true equation 0.1869 eV
gate +1 V: plain    Q +0.1667, Vm -0.2898 eV, T 0.02739, 10 iterations
gate +1 V: rescaled Q +1.6952, Vm -1.0919 eV, T 0.01839, 19 iterations
   lambda 0.89199, mu_s -0.3542 eV, mu - mu_s +0.3542 eV, first-order hidden Q +1.2366
   largest violation of the true equation 6.6480 eV
gate -1 V: plain    Q -0.1798, Vm -0.1368 eV, T 0.03371, 10 iterations
gate -1 V: rescaled Q -1.8931, Vm +0.5747 eV, T 0.18702, 17 iterations
   lambda 1.15637, mu_s +0.3801 eV, mu - mu_s -0.3801 eV, first-order hidden Q -1.3435
   largest violation of the true equation 7.4541 eV
mu 0.3 eV too high: plain    Q +0.1208, Vm +0.0716 eV, T 0.02808, 12 iterations
mu 0.3 eV too high: rescaled Q +0.9957, Vm -0.4387 eV, T 0.02124, 14 iterations
   lambda 0.93360, mu_s +0.0638 eV, mu - mu_s +0.2362 eV, first-order hidden Q +0.8692
   largest violation of the true equation 3.8996 eV
gate +1 V shifts molecule: plain -0.0774 eV, rescaled -0.9047 eV
mu fault 0.3 eV moves molecule: plain +0.2840 eV, rescaled -0.2515 eV
error of T from mu fault: plain -5.2 %, rescaled -28.3 %
charge magnification: formula 7.2933, nonlinear runs 7.2930
hidden charge, gate +1 V: NEGF 1.695244, closed chain 1.695244
transmission, rescaled gate +1 V: Green function 0.018389, wave matching 0.018389
largest occupation per spin, gate -1 V: raw 1.00000, rescaled 1.15637
buffer test at gate +1 V (atoms per side; Vm in eV; Q in electrons)
   4: plain Vm -0.2878, Q +0.1067, T 0.02716; rescaled Vm -0.7744, Q +0.6882, T 0.02152
   6: plain Vm -0.2898, Q +0.1667, T 0.02739; rescaled Vm -1.0919, Q +1.6952, T 0.01839
  10: plain Vm -0.2916, Q +0.2851, T 0.02805; rescaled Vm -1.3875, Q +3.6670, T 0.01267
  14: plain Vm -0.2924, Q +0.4036, T 0.02885; rescaled Vm -1.5495, Q +5.8753, T 0.01306
neglected effects at gate +1 V (T plain, T rescaled)
  on-atom repulsion 3 eV: 0.02173, 0.01369
  temperature 77 K: 0.02740, 0.01857
  direct hopping 0.02 eV: 0.01581, 0.00727
  thermal average at 300 K: 0.02739, 0.01826
success
```
